# Vector Mean Free Paths from Random Multi-Collision Electron Histories: a program that tests the result

```python
"""Vector mean free path from random multi-collision electron histories.

Result under test: in an isotropic medium the mean displacement of an electron
that starts along unit vector u is L*u, with L = lam/(1-g).
lam : mean flight length between collisions (nm)
g   : mean cosine of the scattering angle, |g| < 1
After N flights the mean is lam*(1-g**N)/(1-g).
For a general Fermi surface the histories must reproduce the solution Lambda
of the linear Boltzmann equation sum_j W_ij (Lambda_i - Lambda_j) = v_i.
Model parameters are round values in the rough regime of hcp cobalt.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

rng = np.random.default_rng(20240611)
SIGMAS = 4.5  # allowed statistical deviation in standard errors

lam = 7.0             # nm
k_fermi = 13.6        # 1/nm
q_screen = 19.0       # 1/nm
temperature = 300.0   # K
film = 20.0           # nm
tolerance = 1e-4      # allowed relative truncation error

# Angular law p(mu) proportional to 1/(a-mu)^2, mu = cosine of the angle.
a = 1 + q_screen**2 / (2 * k_fermi**2)
norm = quad(lambda m: 1 / (a - m)**2, -1, 1)[0]
g = quad(lambda m: m / (a - m)**2, -1, 1)[0] / norm
g2 = quad(lambda m: (1.5*m*m - 0.5) / (a - m)**2, -1, 1)[0] / norm
g_closed = a - (a*a - 1) / 2 * math.log((a + 1) / (a - 1))
assert abs(g - g_closed) < 1e-10
L = lam / (1 - g)


def flights_needed(mean_cosine):
    return math.ceil(math.log(tolerance) / math.log(abs(mean_cosine)))


def draw_screened(count):
    low, high = 1 / (a + 1), 1 / (a - 1)
    return a - 1 / (low + rng.random(count) * (high - low))


def draw_isotropic(count):
    return 2 * rng.random(count) - 1


def two_outcome_law(mean_cosine):
    """Straight on (or straight back) with probability |g|, else isotropic."""
    def draw(count):
        special = rng.random(count) < abs(mean_cosine)
        return np.where(special, np.sign(mean_cosine), draw_isotropic(count))
    return draw


def collide(u, mu):
    """Turn unit vectors u (3, count) by angle acos(mu), random azimuth."""
    x, y, z = u
    s = np.copysign(1.0, z)
    p = -1 / (s + z)
    b = x * y * p
    first = np.array([1 + s*x*x*p, s*b, -s*x])
    second = np.array([b, s + y*y*p, -y])
    phi = 2 * np.pi * rng.random(mu.size)
    sine = np.sqrt(np.maximum(0, 1 - mu*mu))
    new = mu*u + sine*(np.cos(phi)*first + np.sin(phi)*second)
    return new / np.sqrt((new**2).sum(0))


def run_histories(start, draw, flights, count):
    """Displacements with random and with mean flight lengths; running means."""
    u = np.repeat(start[:, None], count, axis=1)
    random_sum = np.zeros((3, count))
    mean_sum = np.zeros((3, count))
    running = []
    for flight in range(flights):
        random_sum += u * rng.exponential(lam, count)
        mean_sum += u * lam
        along = start @ random_sum
        running.append((along.mean(), along.std() / math.sqrt(count)))
        if flight < flights - 1:
            u = collide(u, draw(count))
    return random_sum, mean_sum, running


def predicted_variance(flights, length_factor):
    """Variance along the start; length_factor = <length^2>/lam^2."""
    square = [(1 + 2 * g2**n) / 3 for n in range(flights)]
    total = length_factor * sum(square)
    for m in range(flights):
        for n in range(m + 1, flights):
            total += 2 * g**(n - m) * square[m]
    return lam**2 * (total - ((1 - g**flights) / (1 - g))**2)


# Histories in continuous angles, screened law.
start = np.array([1.0, 2.0, 2.0]) / 3
N = flights_needed(g)
count = 400000
random_sum, mean_sum, running = run_histories(start, draw_screened, N, count)
for n, (value, error) in enumerate(running, 1):
    assert abs(value - lam*(1 - g**n)/(1 - g)) < SIGMAS * error
vector = random_sum.mean(1)
vector_error = random_sum.std(1) / math.sqrt(count)
assert np.all(np.abs(vector - L*start) < SIGMAS*vector_error + tolerance*L)
along_random, along_mean = start @ random_sum, start @ mean_sum
L_mean_flights = along_mean.mean()
error_mean_flights = along_mean.std() / math.sqrt(count)
assert abs(L_mean_flights - L) < SIGMAS*error_mean_flights + tolerance*L
var_random, var_mean = along_random.var(), along_mean.var()
var_random_formula = predicted_variance(N, 2)
var_mean_formula = predicted_variance(N, 1)
assert abs(var_random / var_random_formula - 1) < 0.02
assert abs(var_mean / var_mean_formula - 1) < 0.02
assert var_mean < var_random
slope = predicted_variance(60, 2) - predicted_variance(59, 2)
assert abs(slope - 2*lam*L/3) < 1e-8

# Other angular laws: the same g, a negative g and a large g.
other_laws = []
for cosine in (g, -0.5, 0.8):
    shots = 150000
    moved = run_histories(start, two_outcome_law(cosine),
                          flights_needed(cosine), shots)[0]
    along = start @ moved
    error = along.std() / math.sqrt(shots)
    expected = lam / (1 - cosine)
    assert abs(along.mean() - expected) < SIGMAS*error + tolerance*expected
    other_laws.append((cosine, along.mean(), error, expected))


def solve_boltzmann(polar, velocity_ratio, rate_variation):
    """Direct solution on a sphere grid; time unit: inverse mean rate."""
    z, wz = np.polynomial.legendre.leggauss(polar)
    azimuths = 2 * polar
    phi = 2 * np.pi * (np.arange(azimuths) + 0.5) / azimuths
    zz, pp = np.repeat(z, azimuths), np.tile(phi, polar)
    w = np.repeat(wz, azimuths) / (2 * azimuths)
    r = np.sqrt(1 - zz**2)
    n = np.column_stack([r*np.cos(pp), r*np.sin(pp), zz])
    h = 1 + rate_variation * zz**2
    W = h[:, None] * h[None, :] * w[None, :] / (a - n @ n.T)**2
    W /= w @ W.sum(1)
    total = W.sum(1)
    v = lam * n * np.array([1, 1, velocity_ratio])
    # The added term only fixes the free constant: weighted mean of Lambda = 0.
    matrix = np.diag(total) - W + np.outer(np.ones(w.size), w)
    return n, w, W, 1 / total, v, np.linalg.solve(matrix, v)


n, w, W, tau, v, Lam = solve_boltzmann(12, 1.0, 0.0)
grid_error = np.abs(Lam - L*n).max()
assert grid_error < 1e-6

# Resistivity: closed form against the Fermi-surface sum.
rho = 3*np.pi**2*sc.hbar / (sc.e**2 * (k_fermi*1e9)**2 * L*1e-9)
surface = 4*np.pi*(k_fermi*1e9)**2
sigma = sc.e**2/(4*np.pi**3*sc.hbar) * surface * (w @ (n[:, 0]*Lam[:, 0]))*1e-9
assert abs(rho * sigma - 1) < 1e-7

# Anisotropic model: histories on grid states against the direct solution.
velocity_ratio, rate_variation = 1.3, 0.5


def conductivity_ratio(solution):
    _, weight, _, _, vel, path = solution
    return (weight @ (vel[:, 2]*path[:, 2])) / (weight @ (vel[:, 0]*path[:, 0]))


coarse = conductivity_ratio(solve_boltzmann(8, velocity_ratio, rate_variation))
solution = solve_boltzmann(12, velocity_ratio, rate_variation)
n, w, W, tau, v, Lam = solution
aniso = conductivity_ratio(solution)
assert abs(aniso - coarse) < 1e-4
first = int(np.argmax(n @ np.array([0.6, 0.0, 0.8])))
P = W * tau[:, None]
cumulative = np.cumsum(P, axis=1)
cumulative /= cumulative[:, -1:]
table = (cumulative + np.arange(w.size)[:, None]).ravel()
shots = 300000
state = np.full(shots, first)
moved = np.zeros((shots, 3))
for _ in range(16):
    moved += v[state] * (tau[state] * rng.exponential(1.0, shots))[:, None]
    state = np.searchsorted(table, state + rng.random(shots), "right") % w.size
aniso_mc = moved.mean(0)
aniso_error = moved.std(0) / math.sqrt(shots)
assert np.all(np.abs(aniso_mc - Lam[first]) < SIGMAS*aniso_error + 1e-3)
speed = np.linalg.norm(v, axis=1)
unit_v = v / speed[:, None]
local_g = P[first] @ (unit_v @ unit_v[first])
local_guess = v[first] * tau[first] / (1 - local_g)
size = np.linalg.norm(Lam[first])
guess_error = np.linalg.norm(local_guess - Lam[first]) / size
assert guess_error > 1e-3
tilt = math.degrees(math.acos(min(1, unit_v[first] @ Lam[first] / size)))


# Film with diffuse surfaces: a history ends where it meets a surface.
def film_histories(draw, mean_flight, flights, shots):
    z0 = draw_isotropic(shots)
    phi = 2 * np.pi * rng.random(shots)
    r = np.sqrt(1 - z0**2)
    u = np.array([r*np.cos(phi), r*np.sin(phi), z0])
    initial = u[:2].copy()
    shift = np.zeros((2, shots))
    depth = film * rng.random(shots)
    alive = np.arange(shots)
    for _ in range(flights):
        length = rng.exponential(mean_flight, alive.size)
        wall = np.where(u[2] > 0, film - depth, -depth) / u[2]
        shift[:, alive] += u[:2] * np.minimum(length, wall)
        keep = length < wall
        depth = (depth + u[2]*length)[keep]
        alive = alive[keep]
        u = collide(u[:, keep], draw(alive.size))
    score = 1.5 * (initial * shift).sum(0) / L
    return score.mean(), score.std() / math.sqrt(shots)


kappa = film / L
integral = quad(lambda t: (t**-3 - t**-5)*(1 - math.exp(-kappa*t)), 1, np.inf)[0]
fuchs = 1 - 1.5 / kappa * integral
film_iso, film_iso_error = film_histories(draw_isotropic, L, 8, 500000)
assert abs(film_iso - fuchs) < SIGMAS * film_iso_error
film_real, film_real_error = film_histories(draw_screened, lam, N, 500000)
assert film_real < 1

# Sizes of other neglected effects.
kT = sc.k * temperature / sc.e
fermi_energy = (sc.hbar*k_fermi*1e9)**2 / (2*sc.m_e) / sc.e
phonon = 0.030  # eV, in the upper part of cobalt's spectrum, which reaches about 0.036
x = phonon / kT
phonon_factor = x*x / ((math.exp(x) - 1) * (1 - math.exp(-x)))
spin_ratio = 3.0
L_minor = 2*L / (1 + spin_ratio)
L_major = spin_ratio * L_minor
current = 1e10  # A/m^2, equal to 1 MA/cm^2
field_gain = rho * current * L*1e-9  # eV gained over L

print(f"mean flight lam = {lam:.1f} nm")
print(f"k_F = {k_fermi:.1f} 1/nm, screening q_s = {q_screen:.1f} 1/nm")
print(f"law parameter a = {a:.4f}")
print(f"mean cosine g = {g:.4f}, second Legendre moment g2 = {g2:.4f}")
print(f"L = lam/(1-g) = {L:.3f} nm")
print(f"truncation tolerance = {tolerance:.0e}, flights N = {N}")
print(f"relative truncation error g^N = {g**N:.2e}")
print(f"histories = {count}")
for k in (1, 2, 3, 5, N):
    value, error = running[k-1]
    print(f"after {k} flights: {value:.3f} +- {error:.3f} nm,"
          f" formula {lam*(1-g**k)/(1-g):.3f} nm")
print("start direction =", np.round(start, 4))
print("sampled vector (nm) =", np.round(vector, 3))
print("its standard errors (nm) =", np.round(vector_error, 3))
print("formula vector (nm) =", np.round(L*start, 3))
print(f"mean-length flights: {L_mean_flights:.3f}"
      f" +- {error_mean_flights:.3f} nm")
print(f"variance, random lengths: {var_random:.1f} nm^2,"
      f" formula {var_random_formula:.1f}")
print(f"variance, mean lengths: {var_mean:.1f} nm^2,"
      f" formula {var_mean_formula:.1f}")
print(f"late variance growth, random lengths, 2*lam*L/3 = {2*lam*L/3:.2f} nm^2 per flight")
for cosine, value, error, expected in other_laws:
    print(f"two-outcome law g={cosine:.3f}, N={flights_needed(cosine)}:"
          f" {value:.3f} +- {error:.3f} nm, formula {expected:.3f}")
print(f"direct solution, largest deviation from L*u = {grid_error:.1e} nm")
print(f"resistivity = {rho*1e8:.2f} uOhm cm")
print(f"anisotropic model: velocity ratio {velocity_ratio},"
      f" rate variation {rate_variation}")
print("start state direction =", np.round(n[first], 4))
print("histories (nm) =", np.round(aniso_mc, 3))
print("standard errors (nm) =", np.round(aniso_error, 3))
print("direct solution (nm) =", np.round(Lam[first], 3))
print("local guess (nm) =", np.round(local_guess, 3))
print(f"relative error of local guess = {100*guess_error:.2f} %")
print(f"angle between Lambda and velocity = {tilt:.2f} degrees")
print(f"conductivity ratio axis/plane = {aniso:.4f}")
print(f"its shift, 8 to 12 polar points = {aniso-coarse:.1e}")
print(f"film thickness = {film:.0f} nm, thickness/L = {kappa:.3f}")
print(f"film/bulk conductivity, Fuchs with L = {fuchs:.4f}")
print(f"histories, isotropic law = {film_iso:.4f} +- {film_iso_error:.4f}")
print(f"histories, screened law = {film_real:.4f} +- {film_real_error:.4f}")
print(f"film/bulk resistivity, screened law = {1/film_real:.3f}")
print(f"spin channels at assumed ratio {spin_ratio:.0f}:"
      f" {L_major:.2f} and {L_minor:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {1e3*kT:.2f} meV")
print(f"phonon factor at {1e3*phonon:.0f} meV = {phonon_factor:.3f}")
print(f"free-electron E_F = {fermi_energy:.2f} eV, kT/E_F = {kT/fermi_energy:.4f}")
print(f"energy gain over L at {current/1e10:.0f} MA/cm2 ="
      f" {1e3*field_gain:.4f} meV")
print(f"k_F*L = {k_fermi*L:.0f}")
print("all assertions hold")
```

Printed output:

```
mean flight lam = 7.0 nm
k_F = 13.6 1/nm, screening q_s = 19.0 1/nm
law parameter a = 1.9759
mean cosine g = 0.3569, second Legendre moment g2 = 0.1156
L = lam/(1-g) = 10.885 nm
truncation tolerance = 1e-04, flights N = 9
relative truncation error g^N = 9.40e-05
histories = 400000
after 1 flights: 6.983 +- 0.011 nm, formula 7.000 nm
after 2 flights: 9.489 +- 0.014 nm, formula 9.498 nm
after 3 flights: 10.383 +- 0.018 nm, formula 10.390 nm
after 5 flights: 10.848 +- 0.024 nm, formula 10.822 nm
after 9 flights: 10.894 +- 0.033 nm, formula 10.884 nm
start direction = [0.3333 0.6667 0.6667]
sampled vector (nm) = [3.632 7.282 7.244]
its standard errors (nm) = [0.031 0.031 0.031]
formula vector (nm) = [3.628 7.257 7.257]
mean-length flights: 10.918 +- 0.025 nm
variance, random lengths: 425.2 nm^2, formula 425.4
variance, mean lengths: 241.7 nm^2, formula 241.4
late variance growth, random lengths, 2*lam*L/3 = 50.80 nm^2 per flight
two-outcome law g=0.357, N=9: 10.832 +- 0.056 nm, formula 10.885
two-outcome law g=-0.500, N=14: 4.732 +- 0.050 nm, formula 4.667
two-outcome law g=0.800, N=42: 35.026 +- 0.210 nm, formula 35.000
direct solution, largest deviation from L*u = 8.2e-12 nm
resistivity = 6.04 uOhm cm
anisotropic model: velocity ratio 1.3, rate variation 0.5
start state direction = [0.6327 0.0833 0.7699]
histories (nm) = [ 6.276  0.853 10.253]
standard errors (nm) = [0.051 0.051 0.063]
direct solution (nm) = [ 6.332  0.834 10.253]
local guess (nm) = [ 6.422  0.845 10.158]
relative error of local guess = 1.08 %
angle between Lambda and velocity = 0.60 degrees
conductivity ratio axis/plane = 1.5277
its shift, 8 to 12 polar points = -2.0e-07
film thickness = 20 nm, thickness/L = 1.837
film/bulk conductivity, Fuchs with L = 0.8050
histories, isotropic law = 0.8048 +- 0.0024
histories, screened law = 0.8140 +- 0.0021
film/bulk resistivity, screened law = 1.229
spin channels at assumed ratio 3: 16.33 and 5.44 nm
temperature = 300 K, kT = 25.85 meV
phonon factor at 30 meV = 0.895
free-electron E_F = 7.05 eV, kT/E_F = 0.0037
energy gain over L at 1 MA/cm2 = 0.0066 meV
k_F*L = 148
all assertions hold
```
